# The hyperfine constant of a Dirac $1s$ electron: verification in Python

```python
# Breit's hyperfine enhancement for a Dirac 1s electron (hartree atomic units).
# Point charge Z, point dipole mu = g_I mu_N I, infinite nuclear mass, first order:
#   H' = alpha mu.(n x alpha_Dirac)/r^2 -> A I.j,  A = -(8/3) alpha g_I mu_N R,
#   R = int P Q / r^2 dr = -Z^3 alpha B,  B = 1/(gamma(2 gamma-1)),
#   gamma = sqrt(1-(Z alpha)^2) > 1/2.  P, Q: large, small radial functions.
# Scaled variables: a = Z alpha, x = Z r, e = (E-c^2)/Z^2, X = Z * nuclear radius.
import numpy as np, mpmath as mp, sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import gammainc
from sympy.physics.quantum.cg import CG

pc = lambda name: sc.physical_constants[name][0]
alpha = sc.fine_structure
c = 1/alpha
muN = 0.5*sc.m_e/sc.m_p
Eh, Eh_eV, a0 = pc('Hartree energy'), pc('Hartree energy in eV'), pc('Bohr radius')
mp.mp.dps = 25
gam = lambda Z: np.sqrt(1-(Z*alpha)**2)
breit = lambda Z: 1/(gam(Z)*(2*gam(Z)-1))
sig = [np.array(s, complex) for s in ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
O2, I2 = np.zeros((2, 2)), np.eye(2)
alD = [np.block([[O2, s], [s, O2]]) for s in sig]
beta = np.block([[I2, O2], [O2, -I2]])

# closed-form spinor against the 3D Dirac equation by finite differences
def spinor(v, Z, chi):
    r = np.linalg.norm(v); g = gam(Z); rad = r**(g-1)*np.exp(-Z*r)
    sn = sum(sig[k]*v[k] for k in range(3))/r
    return np.concatenate([np.sqrt(1+g)*rad*chi, 1j*np.sqrt(1-g)*rad*(sn@chi)])
for Z in (6, 50, 80):
    for chi in np.eye(2, dtype=complex):
        v = np.array([0.3, -0.5, 0.4])/Z; h = 1e-5/Z; psi = spinor(v, Z, chi)
        kin = sum(-1j*c*alD[k]@(spinor(v+h*d, Z, chi)-spinor(v-h*d, Z, chi))/(2*h)
                  for k, d in enumerate(np.eye(3)))
        res = kin + c*c*beta@psi - Z/np.linalg.norm(v)*psi - gam(Z)*c*c*psi
        assert np.linalg.norm(res) < 1e-6*Z*Z*np.linalg.norm(psi)

# angular matrix from Clebsch-Gordan spinors and sphere quadrature
half = sp.Rational(1, 2)
cg = {(l, m, s): float(CG(l, m-s, half, s, half, m).doit()) if abs(m-s) <= l else 0.0
      for l in (0, 1) for m in (half, -half) for s in (half, -half)}
def omega(l, th, ph):   # columns m = +1/2, -1/2; rows spin up, down
    return np.array([[cg[l, m, s]*complex(mp.spherharm(l, int(m-s), th, ph))
                      if abs(m-s) <= l else 0 for m in (half, -half)]
                     for s in (half, -half)], complex)
p_, q_ = 0.8, -0.37
M = np.zeros((3, 2, 2), complex)
for ct, wt in zip(*np.polynomial.legendre.leggauss(4)):
    for ph in 2*np.pi*np.arange(6)/6:
        th = np.arccos(ct); st = np.sin(th)
        n = [st*np.cos(ph), st*np.sin(ph), ct]
        o0, o1 = omega(0, th, ph), omega(1, th, ph)
        assert np.allclose(o1, -sum(n[k]*sig[k] for k in range(3))@o0, atol=1e-12)
        Psi = np.vstack([p_*o0, 1j*q_*o1])
        for k in range(3):
            i, j = (k+1) % 3, (k+2) % 3
            M[k] += wt*2*np.pi/6*Psi.conj().T@(n[i]*alD[j]-n[j]*alD[i])@Psi
M /= p_*q_
for k in range(3):
    assert np.allclose(M[k], -4/3*sig[k], atol=1e-12)

# shooting solution in t = ln x; generic starting values, gamma is not used
def rhs(t, y, e, a, X):
    x = np.exp(t); P, Q = y[0], y[1]
    w = e + (1/x if x >= X else (3-(x/X)**2)/(2*X))
    d = [P + x*(a*w+2/a)*Q, -Q - x*a*w*P]
    return d if len(y) == 2 else d + [x*(P*P+Q*Q), P*Q/x]
def march(points, e, a, X, ncomp):
    y = np.array([1.0, 0, 0, 0][:ncomp]); out = []
    for x1, x2 in zip(points[:-1], points[1:]):
        s = solve_ivp(rhs, (np.log(x1), np.log(x2)), y, method='DOP853',
                      rtol=1e-11, atol=1e-30, args=(e, a, X))
        assert s.success
        y = s.y[:, -1]; out.append(y)
    return out
def shoot(Z, X=0.0):
    a = Z*alpha
    inner = lambda x0: ([X*1e-6, X] if X > 0 else [x0]) + [0.1, 1.0]
    def mismatch(e):
        o = march(inner(1e-8), e, a, X, 2)[-1]; i = march([25.0, 1.0], e, a, X, 2)[-1]
        return (o[0]*i[1]-o[1]*i[0])/(np.hypot(*o)*np.hypot(*i))
    e = brentq(mismatch, -0.8, -0.3, xtol=1e-13)
    out = march(inner(1e-16), e, a, X, 4); o = out[-1]
    i = march([25.0, 1.0], e, a, X, 4)[-1]
    s2 = (o[0]/i[0])**2; norm = o[2]-s2*i[2]
    return dict(e=e, ratio=o[1]/o[0], B=-(o[3]-s2*i[3])/(a*norm), Bin=-out[-2][3]/(a*norm))
num = {Z: shoot(Z) for Z in (1, 6, 50, 80)}
for Z, s in num.items():
    g, a = gam(Z), Z*alpha
    assert abs(s['e']-(g-1)/a**2) < 1e-8
    assert abs(s['ratio']/(-(1-g)/a)-1) < 1e-7
    assert abs(s['B']/breit(Z)-1) < 1e-7
    assert abs(s['Bin']-breit(Z)*gammainc(2*g-1, 0.2)) < 1e-7
    G = mp.mpf(g); N2 = (2*Z)**(2*G+1)/(2*mp.gamma(2*G+1))
    cuts = [0, mp.mpf(1)/Z, mp.mpf(10)/Z, mp.inf]
    assert abs(mp.quad(lambda r: 2*N2*r**(2*G)*mp.exp(-2*Z*r), cuts)-1) < 1e-10
    Rq = mp.quad(lambda r: -N2*a*r**(2*G-2)*mp.exp(-2*Z*r), cuts)
    assert abs(Rq/(-Z**3*alpha*breit(Z))-1) < 1e-9
inner_nr = 1-np.exp(-0.2)
share80 = (num[80]['Bin']-inner_nr)/(num[80]['B']-1)
assert share80 > 0.5

# series coefficients against the shooting values
s_ = sp.symbols('s')
ser = sp.series(1/(sp.sqrt(1-s_)*(2*sp.sqrt(1-s_)-1)), s_, 0, 3).removeO()
c1, c2 = ser.coeff(s_, 1), ser.coeff(s_, 2)
assert (c1, c2) == (sp.Rational(3, 2), sp.Rational(17, 8))
s1, s6 = alpha**2, (6*alpha)**2
assert abs((num[1]['B']-1)/s1-float(c1)) < 1e-3
assert abs((num[6]['B']-1-float(c1)*s6)/s6**2-float(c2)) < 2e-2   # next order ~ 3*s6

# nonrelativistic limit of the Dirac expression against the SI Fermi contact formula
for Z in (1, 6, 50, 80):
    gS = lambda r: 2*Z**1.5*np.exp(-Z*r)
    Rnr = quad(lambda r: gS(r)*(-Z*gS(r))/(2*c), 0, 40/Z, epsabs=0, epsrel=1e-12)[0]
    fermi = 2*sc.mu_0/3*2*pc('Bohr magneton')*pc('nuclear magneton')*Z**3/(np.pi*a0**3)/Eh
    assert abs(-8/3*alpha*muN*Rnr/fermi-1) < 1e-7
    assert abs(8/3*alpha**2*Z**3*muN/fermi-1) < 1e-7

# spectrum for I = 1/2, g_I = 1, Z = 80 from quadrature matrix and shooting integral
Hhf = alpha*muN*(-80**3*alpha*num[80]['B'])*sum(np.kron(sig[k]/2, M[k]) for k in range(3))
A80 = 8/3*alpha**2*80**3*muN*breit(80)
assert np.allclose(np.linalg.eigvalsh(Hhf)/A80, [-0.75, 0.25, 0.25, 0.25], atol=1e-7)

# convergence: contributions of successive decades of x shrink only if gamma > 1/2
Zcrit = np.sqrt(3)/2*c
decade = {}
for Z in (110, 125):
    G = mp.mpf(gam(Z)); w = lambda x: (2*x)**(2*G-2)*mp.exp(-2*x)
    decade[Z] = float(mp.quad(w, [1e-8, 1e-7])/mp.quad(w, [1e-7, 1e-6]))
    assert abs(decade[Z]/10**(1-2*gam(Z))-1) < 1e-4
assert decade[110] < 1 < decade[125] and 110 < Zcrit < 125

# uniformly charged sphere, point dipole
radius = {6: 3.0, 50: 6.0, 80: 7.0}
fin = {Z: shoot(Z, Z*R*1e-15/a0)['B'] for Z, R in radius.items()}
assert all(1 < fin[Z] < breit(Z) for Z in fin)
d1, d2 = (1-shoot(80, X)['B']/breit(80) for X in (1e-4, 5e-5))
slope = np.log2(d1/d2)
assert abs(slope-(2*gam(80)-1)) < 5e-3   # corrections are of relative order X

print(f"1/alpha = {c:.6f}; mu_N = {muN:.6e} a.u.; 1 hartree = {Eh_eV:.5f} eV")
print(f"angular coefficient = {M[2][0, 0].real:.6f}; series coefficients {c1}, {c2}")
print(f"critical Z = {Zcrit:.2f}")
print(f"decade ratio: Z=110 {decade[110]:.4f}, Z=125 {decade[125]:.4f}")
print(f"nonrelativistic part inside x<0.1 = {inner_nr:.5f}")
for Z in (6, 50, 80):
    a, g, B = Z*alpha, gam(Z), breit(Z); AF = 8/3*alpha**2*Z**3*muN
    eps = (g-1)*c*c
    print(f"--- Z = {Z}")
    print(f"Z alpha = {a:.6f}; gamma = {g:.6f}; 2 gamma - 1 = {2*g-1:.6f}")
    print(f"E - c^2 = {eps:.4f} hartree; Q/P = {-(1-g)/a:.6f}")
    print(f"R = {-Z**3*alpha*B:.6g} bohr^-2; nonrel. R = {-Z**3*alpha:.6g} bohr^-2")
    print(f"B formula = {B:.6f}; B shooting = {num[Z]['B']:.6f}")
    print(f"series: to a^2 {1+float(c1)*a*a:.6f}; to a^4 {1+float(c1)*a*a+float(c2)*a**4:.6f}")
    print(f"part of B inside x<0.1 = {num[Z]['Bin']:.5f}")
    print(f"A_F/g_I = {AF:.5e} hartree = {AF*Eh_eV:.5e} eV")
    print(f"A/g_I = {AF*B:.5e} hartree = {AF*B*Eh_eV:.5e} eV")
    print(f"A/(g_I |E - c^2|) = {AF*B/abs(eps):.2e}")
    print(f"sphere {radius[Z]:.0f} fm: X = {Z*radius[Z]*1e-15/a0:.3e}; "
          f"B = {fin[Z]:.5f}; drop = {100*(1-fin[Z]/B):.3f} %")
print("---")
print(f"Z=80 share of B-1 from x<0.1 = {share80:.3f}")
print(f"Z=80 finite-size exponent = {slope:.4f} (X = 1e-4 and 5e-5)")
gp = pc('proton g factor'); AH = 8/3*alpha**2*gp*muN*Eh/sc.h/1e6
print(f"hydrogen: g_p = {gp:.6f}; B = {breit(1):.7f}")
print(f"hydrogen: A_F = {AH:.2f} MHz; A = {AH*breit(1):.2f} MHz")
print("no test failed")
```

Running it gives:

```
1/alpha = 137.035999; mu_N = 2.723085e-04 a.u.; 1 hartree = 27.21139 eV
angular coefficient = -1.333333; series coefficients 3/2, 17/8
critical Z = 118.68
decade ratio: Z=110 0.6416, Z=125 1.5149
nonrelativistic part inside x<0.1 = 0.18127
--- Z = 6
Z alpha = 0.043784; gamma = 0.999041; 2 gamma - 1 = 0.998082
E - c^2 = -18.0086 hartree; Q/P = -0.021903
R = -1.58077 bohr^-2; nonrel. R = -1.57623 bohr^-2
B formula = 1.002883; B shooting = 1.002883
series: to a^2 1.002876; to a^4 1.002883
part of B inside x<0.1 = 0.18252
A_F/g_I = 8.35246e-06 hartree = 2.27282e-04 eV
A/g_I = 8.37654e-06 hartree = 2.27937e-04 eV
A/(g_I |E - c^2|) = 4.65e-07
sphere 3 fm: X = 3.402e-04; B = 1.00236; drop = 0.052 %
--- Z = 50
Z alpha = 0.364868; gamma = 0.931059; 2 gamma - 1 = 0.862119
E - c^2 = -1294.6261 hartree; Q/P = -0.188947
R = -1136.4 bohr^-2; nonrel. R = -912.169 bohr^-2
B formula = 1.245821; B shooting = 1.245821
series: to a^2 1.199693; to a^4 1.237354
part of B inside x<0.1 = 0.29921
A_F/g_I = 4.83360e-03 hartree = 1.31529e-01 eV
A/g_I = 6.02180e-03 hartree = 1.63861e-01 eV
A/(g_I |E - c^2|) = 4.65e-06
sphere 6 fm: X = 5.669e-03; B = 1.22308; drop = 1.825 %
--- Z = 80
Z alpha = 0.583788; gamma = 0.811906; 2 gamma - 1 = 0.623812
E - c^2 = -3532.1921 hartree; Q/P = -0.322196
R = -7376.93 bohr^-2; nonrel. R = -3736.24 bohr^-2
B formula = 1.974425; B shooting = 1.974425
series: to a^2 1.511213; to a^4 1.758033
part of B inside x<0.1 = 0.74871
A_F/g_I = 1.97984e-02 hartree = 5.38742e-01 eV
A/g_I = 3.90905e-02 hartree = 1.06371e+00 eV
A/(g_I |E - c^2|) = 1.11e-05
sphere 7 fm: X = 1.058e-02; B = 1.78961; drop = 9.360 %
---
Z=80 share of B-1 from x<0.1 = 0.582
Z=80 finite-size exponent = 0.6241 (X = 1e-4 and 5e-5)
hydrogen: g_p = 5.585695; B = 1.0000799
hydrogen: A_F = 1421.16 MHz; A = 1421.27 MHz
no test failed
```
